\section{Hopping beneath a gate: a wrong exponent and its repair}
\label{app:hop}

The hopping law with exponent $1/4$ reached in Sec.~\ref{sec:wrong} is wrong for a quantum Hall plateau, and so is the peak width deduced from it. Both follow from counting the final states of a hop in a sphere, although the electrons lie in a plane. The count in a disc gives the exponent $1/2$ for hops short compared with the distance to the gate and $1/3$ for long ones.

\subsection{Model and conventions}
\label{sec:model}

Electrons occupy a channel of thickness $b$ in a uniform dielectric of relative permittivity $\varepsilon$. An ideal metal gate lies parallel to the channel at distance $d$. We take $b$ small compared with $d$ and with the hop length, use SI units and write $U=e^2/(4\pi\varepsilon\varepsilon_0)$. Each electron has an image of opposite charge at distance $L=2d$, so two electrons at in-plane separation $r$ interact with the energy
\begin{equation}
V(r)=U\left(\frac{1}{r}-\frac{1}{\sqrt{r^2+L^2}}\right).
\label{eq:V}
\end{equation}
This decreases with $r$, as $U/r$ for $r\ll L$ and as $UL^2/(2r^3)$ for $r\gg L$. In the ground state, moving an electron from a filled state $i$ to an empty state $j$ cannot lower the energy. The single-particle energies therefore obey
\begin{equation}
E_j-E_i\ge V(r_{ij}).
\label{eq:stable}
\end{equation}

The magnetic field enters through the localisation length. States near the Fermi level are taken to decay as $\exp(-r/\xi)$, with one value of $\xi$ for all states involved in a hop, and we assume the power law
\begin{equation}
\xi=\xi_0\,|\delta\nu|^{-\gamma},
\label{eq:xi}
\end{equation}
where $\delta\nu$ is the distance of the filling factor from the plateau transition.

Energies $E$ are measured from the Fermi level. Without a gate we take the two-dimensional Efros--Shklovskii Coulomb gap, with $2|E|/(\pi U^2)$ states per unit area and energy, and suppose that the hop energies lie inside it. The gate weakens the condition~\eqref{eq:stable} beyond $r\sim L$, that is, at energies below about $U/L$. We model this by adding a constant:
\begin{equation}
g(E)=g_d+\frac{2|E|}{\pi U^2},\qquad g_d=\frac{\sqrt2}{\pi UL}.
\label{eq:dos}
\end{equation}
The numerical coefficient of $g_d$ is an assumption of the model, chosen so that the crossover length found below equals $L$.

A hop of length $r$ and activation energy $W$ has a rate proportional to $\exp(-2r/\xi-W/k_BT)$. We fix $W(r)$ by requiring that, on average, one state with $|E|<W$ lie within the distance $r$. The fastest such hop is taken to set the conductivity,
\begin{equation}
\sigma_{xx}=\sigma_0e^{-S},\qquad
S=\min_r\left[\frac{2r}{\xi}+\frac{W(r)}{k_BT}\right],
\label{eq:S}
\end{equation}
with a constant prefactor $\sigma_0$. The plateau is the region $S>1$. The edges of the conductivity peak are defined by $S=1$, and its full width $\Delta\nu$ is twice the value of $|\delta\nu|$ there.

For a power law $W=A/r^m$ the minimum lies where $2r/\xi=mW/k_BT$. Substitution gives
\begin{equation}
S^{m+1}=(m+1)^{m+1}\left(\frac{2}{m}\right)^{m}\frac{A}{\xi^m k_BT},
\qquad
r=\frac{m\,\xi S}{2(m+1)}.
\label{eq:power}
\end{equation}
At the peak edge the localisation length thus takes a value $\xi_T\propto T^{-1/z}$ with dynamical exponent $z=m$. By Eq.~\eqref{eq:xi},
\begin{equation}
\Delta\nu=2\left(\frac{\xi_0}{\xi_T}\right)^{1/\gamma}\propto T^{1/(z\gamma)}.
\label{eq:width}
\end{equation}
Defining the edge by another constant value of $S$ multiplies $\xi_T$ by a constant and leaves $z$ unchanged.

\subsection{The wrong attempt}
\label{sec:wrong}

Primes mark the quantities of this attempt. At low temperature the hops are longer than $L$ and use energies small compared with $U/L$, so that $g(E)$ reduces to $g_d$. Spread over the thickness of the channel, this is a density $g_d/b$ per unit volume and energy. The attempt asks for one state in a sphere of radius $r$ and an energy window of width $2W'$:
\begin{equation}
\frac{4\pi}{3}r^3\,\frac{g_d}{b}\,2W'=1,\qquad
W'=\frac{3b}{8\pi g_d r^3}
\qquad\text{(wrong)}.
\label{eq:sphere}
\end{equation}
Equation~\eqref{eq:power} with $m=3$ then gives the hop length $r'=3\xi S'/8$ and the three-dimensional Mott law,
\begin{equation}
\sigma'_{xx}=\sigma_0\exp\left[-\left(\frac{T'}{T}\right)^{1/4}\right],\qquad
k_BT'=\frac{256\,b}{9\pi g_d\xi^3}
\qquad\text{(wrong)}.
\label{eq:wronglaw}
\end{equation}
Setting $T'=T$ at the peak edge yields $z'=3$ and
\begin{equation}
\Delta\nu'=2\left(\frac{T}{T_3}\right)^{1/(3\gamma)},\qquad
k_BT_3=\frac{256\,b}{9\pi g_d\xi_0^3}
\qquad\text{(wrong)}.
\label{eq:wrongwidth}
\end{equation}
All three equations are dimensionally consistent, so a check of units does not expose the error.

\subsection{The symptom}

Let the channel become thinner at fixed $g_d$ and $\xi$. The in-plane positions and the energies of the states stay the same, and hence so do the hopping rates. The conductivity must have a limit independent of $b$. In Eq.~\eqref{eq:wronglaw}, however, $T'$ vanishes in proportion to $b$, and the width~\eqref{eq:wrongwidth} grows without bound as $b^{-1/(3\gamma)}$. The attempt predicts that the plateau disappears at every nonzero temperature when the electron gas becomes strictly two-dimensional.

The energies give a second warning. Two states in the window differ in energy by at most $2W'$, and for $r\gg L$
\begin{equation}
\frac{2W'(r)}{V(r)}\to\frac{3b}{4\sqrt2\,d},
\label{eq:violate}
\end{equation}
which is less than one because $b<d$. A filled and an empty state inside the window, no farther apart than $r$, would then violate the stability condition~\eqref{eq:stable}. Yet the count~\eqref{eq:sphere} supposes that such pairs occur with a probability of order one.

\subsection{The faulty line}

The error is in Eq.~\eqref{eq:sphere}; the later steps follow correctly from it. The density $g_d/b$ exists inside the channel, but it has been multiplied by the volume of the whole sphere. For a sphere centred on the midplane, with $r>b/2$, the volume inside the channel is
\begin{equation}
\int_{-b/2}^{b/2}\pi\left(r^2-\zeta^2\right)d\zeta
=\pi b\left(r^2-\frac{b^2}{12}\right).
\label{eq:slab}
\end{equation}
For $r\gg b$ this becomes $\pi br^2$. The thickness cancels against the $1/b$ in the density, and the number of states grows as $r^2$. The sphere overcounts them by the factor $4r/(3b)$. Since this factor depends on $r$, it changes the power of temperature as well as the constant. The sphere fits inside the channel when $r\le b/2$, which is incompatible with the premise $r\gg L$ of the attempt.

\subsection{The mended derivation}

We count the states in a disc, keeping both terms of Eq.~\eqref{eq:dos}:
\begin{equation}
\pi r^2\int_{-W}^{W}g(E)\,dE
=2\pi g_d r^2W+2\left(\frac{rW}{U}\right)^2=1.
\label{eq:disc}
\end{equation}
With $x=r/L$, the positive root is
\begin{equation}
W(r)=\frac{U}{\sqrt2\,L}\left(\frac{\sqrt{1+x^2}}{x}-1\right).
\label{eq:W}
\end{equation}
It does not contain $b$, and comparison with Eq.~\eqref{eq:V} gives $2W/V=\sqrt{2(1+x^2)}>1$ at every distance. Both symptoms are gone.

\paragraph{Short hops.}
For $r\ll L$ the Coulomb gap dominates and $W=U/(\sqrt2\,r)$. Equation~\eqref{eq:power} with $m=1$ gives $r=\xi S/4$ and the Efros--Shklovskii law,
\begin{equation}
\sigma_{xx}=\sigma_0\exp\left[-\left(\frac{T_0}{T}\right)^{1/2}\right],\qquad
k_BT_0=C\,\frac{e^2}{4\pi\varepsilon\varepsilon_0\,\xi},
\label{eq:ES}
\end{equation}
with $C=4\sqrt2$, or 5.66. This constant belongs to the one-state criterion: requiring $N$ states in Eq.~\eqref{eq:disc} multiplies it by $\sqrt N$ and leaves the exponent unchanged. Setting $T_0=T$ gives $\xi_T=CU/k_BT$ and the Polyakov--Shklovskii width,
\begin{equation}
\Delta\nu=2\left(\frac{T}{T_1}\right)^{1/\gamma},\qquad
k_BT_1=\frac{CU}{\xi_0},\qquad z=1.
\label{eq:PS}
\end{equation}

\paragraph{Long hops.}
For $r\gg L$ the constant term dominates and $W=1/(2\pi g_dr^2)$. Now $m=2$, the hop length is $r_M=\xi S/3$, and the two-dimensional Mott law results:
\begin{equation}
\sigma_{xx}=\sigma_0\exp\left[-\left(\frac{T_M}{T}\right)^{1/3}\right],\qquad
k_BT_M=\frac{27}{2\pi g_d\xi^2}=\frac{27\,Ud}{\sqrt2\,\xi^2}.
\label{eq:Mott}
\end{equation}
The condition $T_M=T$ gives
\begin{equation}
\Delta\nu=2\left(\frac{T}{T_2}\right)^{1/(2\gamma)},\qquad
k_BT_2=\frac{27\,Ud}{\sqrt2\,\xi_0^2},\qquad z=2.
\label{eq:gatedwidth}
\end{equation}
Equations~\eqref{eq:Mott} and~\eqref{eq:gatedwidth} replace Eqs.~\eqref{eq:wronglaw} and~\eqref{eq:wrongwidth}.

\paragraph{Crossover.}
With the full expression~\eqref{eq:W}, the minimum in Eq.~\eqref{eq:S} lies at
\begin{equation}
x^2\sqrt{1+x^2}=\frac{U\xi}{2\sqrt2\,L^2k_BT}.
\label{eq:cross}
\end{equation}
The left side increases from zero without bound, so there is one root, and the hop lengthens on cooling. It reaches $L$ at $k_BT_L=U\xi/(4L^2)$. At fixed $\xi$ on the plateau, Eq.~\eqref{eq:ES} applies for $T\gg T_L$ and Eq.~\eqref{eq:Mott} for $T\ll T_L$.

At the peak edge $\xi$ itself depends on temperature. The widths~\eqref{eq:PS} and~\eqref{eq:gatedwidth} coincide when $\xi_T=27L/16$, which happens at $k_BT_\times=16CU/(27L)$. Hence $z=1$ for $T\gg T_\times$ and $z=2$ for $T\ll T_\times$. Removing the gate sends $T_\times$ to zero.

The local hopping exponent is $p=-\partial\ln S/\partial\ln T$ at fixed $\xi$. Because $S$ is stationary in $r$, we have $p=W/(Sk_BT)$. At the minimum $2r/\xi=mW/k_BT$, where now $m=-d\ln W/d\ln r$. Therefore
\begin{equation}
p=\frac{1}{1+m},\qquad m=1+\frac{x}{\sqrt{1+x^2}},
\label{eq:p}
\end{equation}
and $p$ falls from $1/2$ to $1/3$ on cooling without reaching $1/4$.

The lower bound does not depend on the form assumed in Eq.~\eqref{eq:dos}. Let $g$ be even and nondecreasing in $|E|$, and let $n(W)$ be its integral from $-W$ to $W$. Then $n\le2Wg(W)$, so $d\ln n/d\ln W\ge1$. The disc condition $\pi r^2n=1$ gives $m\le2$, and thus $p\ge1/3$.

\subsection{Size of the error for top-gated GaAs}

Let $S_M=(T_M/T)^{1/3}$. Dividing the exponents of Eqs.~\eqref{eq:wronglaw} and~\eqref{eq:Mott} gives
\begin{equation}
\frac{S'}{S_M}=\left(\frac{8}{9}\right)^{3/4}\left(\frac{b}{r_M}\right)^{1/4}.
\label{eq:ratio}
\end{equation}
For $r_M\gg L$ the correct exponent is $S_M$, and this ratio is less than one because $b<L$. The attempt then underestimates the exponent and so overestimates the conductivity.

Take a gate at $d$ = 50 nm above a GaAs channel. We use the compiled static dielectric constant 12.87 (Rakita 2019), a room-temperature value that we assume to hold at the temperatures below. The other parameters are assumed: $b$ = 10 nm, $\xi_0$ = 10 nm, $\gamma$ = 2.3, and a point on the plateau with $\xi$ = 100 nm, which corresponds to $|\delta\nu|$ = 0.367. The results are those of this model.

The energy $U/L$ is 1.12 meV. The characteristic temperatures are $T_0$ = 73.4 K and $T_M$ = 124 K, while the attempt gives $T'$ = 26.1 K. The crossovers lie at $T_L$ = 3.25 K and $T_\times$ = 43.5 K. The temperatures of Table~\ref{tab:hop} are far below both, so the gate controls the plateau conductivity and the peak width alike. The Mott exponent $S_M$ agrees with the full minimum $S$ to better than one per cent in each column. At the peak edge the hop length $\xi_T/3$ is 11.7 times $L$ at the highest of the three temperatures and longer at the other two, as Eq.~\eqref{eq:gatedwidth} requires.

\begin{table}[ht]
\centering
\caption{Mended and wrong results for the model of a gated GaAs channel. The conductivity ratio uses the full $S$ and the same $\sigma_0$ in both laws.}
\label{tab:hop}
\begin{tabular}{lccc}
\hline
$T$ (K) & 0.02 & 0.05 & 0.1 \\
\hline
$r/L$, Eq.~\eqref{eq:cross} & 6.10 & 4.47 & 3.53 \\
$p$, Eq.~\eqref{eq:p} & 0.335 & 0.336 & 0.338 \\
$S$, Eqs.~\eqref{eq:S} and~\eqref{eq:W} & 18.33 & 13.48 & 10.67 \\
$S_M$, Eq.~\eqref{eq:Mott} & 18.37 & 13.53 & 10.74 \\
$S'$, Eq.~\eqref{eq:wronglaw} (wrong) & 6.01 & 4.78 & 4.02 \\
$\log_{10}(\sigma'_{xx}/\sigma_{xx})$ & 5.35 & 3.78 & 2.89 \\
\hline
$\Delta\nu$, Eq.~\eqref{eq:gatedwidth} & 0.110 & 0.134 & 0.156 \\
$\Delta\nu'$, Eq.~\eqref{eq:wrongwidth} (wrong) & 0.260 & 0.297 & 0.328 \\
$\Delta\nu'/\Delta\nu$ & 2.36 & 2.21 & 2.10 \\
\hline
\end{tabular}
\end{table}

At 0.05 K the attempt puts the hop length at 179 nm instead of 447 nm. At its own hop length it overcounts the states by a factor of 24, and its ratio $2W'/V$ is 0.13, in conflict with Eq.~\eqref{eq:stable}. Its conductivity is too large by 3.8 orders of magnitude, and the excess grows to 5.3 orders at 0.02 K. Used in reverse, to extract a localisation length from the correct $S$ at 0.05 K, Eq.~\eqref{eq:wronglaw} returns $\xi(S'/S)^{4/3}$ = 25.1 nm instead of 100 nm.

At the same temperature the peak comes out too wide by a factor of 2.21, and this factor grows on cooling as $T^{-1/(6\gamma)}$. The temperature exponent of the width is $1/\gamma$ = 0.435 without the gate and $1/(2\gamma)$ = 0.217 with it, whereas the attempt gives $1/(3\gamma)$ = 0.145. Widths that obey Eq.~\eqref{eq:gatedwidth}, if analysed with $z'=3$, yield a localisation exponent of 1.53, two thirds of the value 2.3 that produced them.